# Transmission Between Two Joined Chains and the Limit of Bardeen Theory: test program

```python
"""
Result under test: two half-filled tight-binding chains (site energy 0, hopping
-t) joined by hopping -a*t have band-centre transmission 4a^2/(1+a^2)^2, while
lowest-order Bardeen theory gives 4a^2, which exceeds one for a > 1/2.

Symbols: a = junction hopping / chain hopping, E = energy in units of t,
T = transmission per spin, T_B = Bardeen value, g = end-site Green function of
an isolated chain, kappa = vacuum decay constant, phi = barrier height.
Energies are in units of t and times in hbar/t unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const


def exact_formula(a, energy=0.0):
    sin2 = 1 - energy**2 / 4
    return 4 * a**2 * sin2 / ((1 - a**2)**2 + 4 * a**2 * sin2)


def chain_matrix(hoppings, onsite=None):
    h = -np.diag(hoppings, 1) - np.diag(hoppings, -1)
    return h if onsite is None else h + np.diag(onsite)


def scatter(h_centre, energy=0.0, u_left=0.0, u_right=0.0):
    """Solve the lattice equations with one incoming wave; return T and R."""
    k_left = np.arccos(-(energy - u_left) / 2)
    k_right = np.arccos(-(energy - u_right) / 2)
    size = len(h_centre)
    matrix = energy * np.eye(size, dtype=complex) - h_centre
    matrix[0, 0] += np.exp(1j * k_left)
    matrix[-1, -1] += np.exp(1j * k_right)
    source = np.zeros(size, dtype=complex)
    source[0] = 2j * np.sin(k_left)
    psi = np.linalg.solve(matrix, source)
    trans = abs(psi[-1])**2 * np.sin(k_right) / np.sin(k_left)
    refl = abs(psi[0] - 1)**2
    assert abs(trans + refl - 1) < 1e-10
    return trans, refl


def junction_t(a, energy=0.0):
    # two ordinary chain sites are kept on each side of the weak bond
    return scatter(chain_matrix([1.0, a, 1.0]), energy)[0]


# Scattering solution against the closed formula, in and away from the centre
for a in (0.05, 0.3, 0.5, 0.6, 1.0, 2.0):
    for energy in (-1.5, 0.0, 0.7):
        assert abs(junction_t(a, energy) - exact_formula(a, energy)) < 1e-10


# Real-time current between two finite Fermi seas joined at time zero
def dynamic_transmission(a, n_sites=300, extra=10, t1=40.0, t2=160.0):
    isolated = chain_matrix(np.ones(n_sites - 1))
    orbitals = np.linalg.eigh(isolated)[1]
    n_left, n_right = n_sites // 2 + extra, n_sites // 2 - extra
    start = np.zeros((2 * n_sites, n_left + n_right))
    start[:n_sites, :n_left] = orbitals[:, :n_left]
    start[n_sites:, n_left:] = orbitals[:, :n_right]
    bonds = np.ones(2 * n_sites - 1)
    bonds[n_sites - 1] = a
    levels, vectors = np.linalg.eigh(chain_matrix(bonds))
    coefficients = vectors.T @ start
    charge = []
    for time in (t1, t2):
        phases = np.exp(-1j * levels * time)[:, None]
        right_part = vectors[n_sites:] @ (phases * coefficients)
        charge.append(np.sum(abs(right_part)**2))
    window = 4 * np.sin(extra * np.pi / (n_sites + 1))
    return 2 * np.pi * (charge[1] - charge[0]) / (t2 - t1) / window, window


dynamic = {}
for a in (0.05, 0.6, 1.0):
    dynamic[a], sea_window = dynamic_transmission(a)
    # finite energy window and finite observation time limit the accuracy
    assert abs(dynamic[a] / exact_formula(a) - 1) < 0.02
assert abs(dynamic[0.05] / (4 * 0.05**2) - 1) < 0.02
assert dynamic[0.6] < 1 < 4 * 0.6**2


# Bardeen result from an explicit double sum over isolated-chain states
def bardeen_sum(a, energy=0.0, n_sites=300, width=0.05):
    levels, orbitals = np.linalg.eigh(chain_matrix(np.ones(n_sites - 1)))
    bonds = np.ones(2 * n_sites - 1)
    bonds[n_sites - 1] = a
    h_full = chain_matrix(bonds)
    phi_left = np.vstack([orbitals, np.zeros_like(orbitals)])
    phi_right = np.vstack([np.zeros_like(orbitals), orbitals])
    element = phi_right.T @ (h_full @ phi_left - phi_left * levels)
    delta = np.exp(-(levels - energy)**2 / (2 * width**2))
    delta /= width * np.sqrt(2 * np.pi)
    return 4 * np.pi**2 * delta @ element**2 @ delta


for a, energy in ((0.1, 0.0), (0.6, 0.0), (0.6, 0.7)):
    expected = 4 * a**2 * (1 - energy**2 / 4)
    # the Gaussian width shifts the sum by less than one part in a thousand
    assert abs(bardeen_sum(a, energy) / expected - 1) < 2e-3
below, above = bardeen_sum(0.49), bardeen_sum(0.51)
assert below < 1 < above

# End-site Green function by continued fraction, then the crossing series
eta = 1e-3
g = 0j
for _ in range(20000):
    g = 1 / (1j * eta - g)
surface_dos = -g.imag / np.pi
assert abs(surface_dos * np.pi - 1) < 1e-3


def crossing_series(a, max_crossings):
    free = np.diag([g, g])
    coupling = np.array([[0, -a], [-a, 0]])
    term, total = free.copy(), free.copy()
    for _ in range(max_crossings):
        term = term @ coupling @ free
        total = total + term
    return 4 * abs(total[1, 0])**2


a0 = 0.6
partial = {n: crossing_series(a0, n) for n in (1, 3, 5, 7, 61)}
# the small imaginary energy eta limits the agreement
assert abs(partial[1] - 4 * a0**2) < 4e-3
assert abs(partial[61] - junction_t(a0)) < 3e-3
small = 0.02
quartic = (junction_t(small) - 4 * small**2) / small**4
sextic = (quartic + 8) / small**2
assert abs(quartic + 8) < 0.01 and abs(sextic - 12) < 0.05

# Worked example: rough parameters for a gold tip above a gold adatom,
# with the junction hopping assumed to decay as exp(-kappa*d)
hop_ev, phi_ev, bias_small = 1.0, 5.0, 0.010
g0_us = 2 * const.e**2 / const.h * 1e6


def kappa_nm(barrier_ev):
    return np.sqrt(2 * const.m_e * barrier_ev * const.e) / const.hbar * 1e-9


kappa = kappa_nm(phi_ev)
t0, tb0 = junction_t(a0), 4 * a0**2
gap = np.log(1 / a0) / kappa


def apparent_barrier(a):
    step = 1e-4
    d = np.log(1 / a) / kappa
    slope = (np.log(junction_t(np.exp(-kappa * (d + step))))
             - np.log(junction_t(np.exp(-kappa * (d - step))))) / (2 * step)
    return const.hbar**2 * (slope * 1e9)**2 / (8 * const.m_e) / const.e


for a in (0.1, 0.5, a0):
    formula = phi_ev * ((1 - a**2) / (1 + a**2))**2
    assert abs(apparent_barrier(a) / formula - 1) < 1e-4

# Sizes of neglected effects, starting from the same junction hopping
kt = const.k * 300 / const.e / hop_ev
x = np.linspace(-25, 25, 1001)
weight = 1 / np.cosh(x / 2)**2
t_warm = np.sum(weight * [junction_t(a0, kt * xi) for xi in x]) / weight.sum()

bias = 0.1 / hop_ev
mid = (np.arange(40) + 0.5) / 40 - 0.5
h_bias = chain_matrix([a0], [bias / 2, -bias / 2])
t_bias = np.mean([scatter(h_bias, bias * m, bias / 2, -bias / 2)[0] for m in mid])

shift = 0.5 / hop_ev
t_shift = scatter(chain_matrix([a0], [shift, shift]))[0]
alternating = [0.95, 1.05, 0.95, 1.05]
t_dimer = scatter(chain_matrix(alternating + [a0] + alternating[::-1]))[0]


def bond_order(a, n_sites):
    bonds = np.ones(2 * n_sites - 1)
    bonds[n_sites - 1] = a
    vectors = np.linalg.eigh(chain_matrix(bonds))[1][:, :n_sites]
    density = np.sum(vectors**2, axis=1)
    assert np.max(abs(density - 0.5)) < 1e-9
    return vectors[n_sites - 1] @ vectors[n_sites]


order_short, order_long = bond_order(a0, 200), bond_order(a0, 400)
assert abs(order_long - order_short) < 2e-3
repulsion_ev = 0.5
a_exchange = a0 + repulsion_ev * order_long / hop_ev
t_exchange = junction_t(a_exchange)
a_relaxed = a0 * np.exp(kappa * 0.02)
t_relaxed = junction_t(a_relaxed)
gap_low = np.log(1 / a0) / kappa_nm(3.0)

print("TRANSMISSION AT THE BAND CENTRE (dimensionless)")
print("   a      exact T   Bardeen T_B   T_B/T")
for a in (0.1, 0.25, 0.5, 0.6, 0.8, 1.0, 2.0):
    t_now = junction_t(a)
    print(f"  {a:4.2f}   {t_now:8.5f}   {4*a*a:8.5f}   {4*a*a/t_now:9.4f}")
print("REAL-TIME CURRENT BETWEEN FINITE FERMI SEAS")
print(f"  chemical-potential window = {sea_window:.4f} t")
for a in dynamic:
    print(f"  a = {a:.2f}: T from current = {dynamic[a]:.5f}")
print("BARDEEN DOUBLE SUM OVER ISOLATED-CHAIN STATES")
print(f"  a = 0.49: T_B = {below:.4f};  a = 0.51: T_B = {above:.4f}")
print(f"  a = 0.60: T_B = {bardeen_sum(a0):.4f}")
print(f"  end-site density of states = {surface_dos:.4f} / t")
print("CROSSING SERIES AT a = 0.60")
for n in partial:
    print(f"  up to {n:2d} crossings: T = {partial[n]:.4f}")
print(f"  fitted a^4 coefficient = {quartic:.3f}, a^6 = {sextic:.2f}")
print("EXAMPLE: GOLD TIP AND ADATOM, ROUGH PARAMETERS, a = exp(-kappa*d)")
print(f"  t = {hop_ev:.2f} eV, t' = {a0*hop_ev:.2f} eV, phi = {phi_ev:.2f} eV")
print(f"  conductance quantum 2e^2/h = {g0_us:.3f} uS")
print(f"  conductance: exact {g0_us*t0:.2f} uS, Bardeen {g0_us*tb0:.2f} uS")
print(f"  current at {bias_small*1e3:.0f} mV: exact {g0_us*t0*bias_small:.4f} uA,"
      f" Bardeen {g0_us*tb0*bias_small:.4f} uA")
print(f"  kappa = {kappa:.3f} 1/nm")
print(f"  gap opening from a = 1: {gap:.4f} nm")
print(f"  gap opening at Bardeen threshold a = 0.5: {np.log(2)/kappa:.4f} nm")
for a in (0.1, 0.5, a0):
    print(f"  apparent barrier at a = {a:.2f}: {apparent_barrier(a):.3f} eV")
print("NEGLECTED EFFECTS AT a = 0.60")
print(f"  reference T = {t0:.5f}")
print(f"  300 K (kT = {kt*hop_ev:.5f} eV): T = {t_warm:.5f}")
print(f"  0.1 V bias with shifted bands: mean T = {t_bias:.5f}")
print(f"  end-atom levels shifted 0.5 eV: T = {t_shift:.4f}")
print(f"  5% bond alternation, 4 bonds per side, strong one next to junction: T = {t_dimer:.4f}")
print(f"  junction bond order per spin = {order_long:.5f}")
print(f"  its change, 200 to 400 sites per side = {order_long-order_short:.1e}")
print(f"  exchange on the junction bond alone, {repulsion_ev:.1f} eV: a = {a_exchange:.4f},"
      f" T = {t_exchange:.4f}")
print(f"  gap closed by 0.02 nm, all other bonds fixed: a = {a_relaxed:.4f}, T = {t_relaxed:.4f}")
print(f"  gap opening if barrier is 3 eV: {gap_low:.4f} nm")
print("ALL CHECKS PASSED")
```

Running it gives:

```
TRANSMISSION AT THE BAND CENTRE (dimensionless)
   a      exact T   Bardeen T_B   T_B/T
  0.10    0.03921    0.04000      1.0201
  0.25    0.22145    0.25000      1.1289
  0.50    0.64000    1.00000      1.5625
  0.60    0.77855    1.44000      1.8496
  0.80    0.95181    2.56000      2.6896
  1.00    1.00000    4.00000      4.0000
  2.00    0.64000   16.00000     25.0000
REAL-TIME CURRENT BETWEEN FINITE FERMI SEAS
  chemical-potential window = 0.4167 t
  a = 0.05: T from current = 0.00991
  a = 0.60: T from current = 0.77792
  a = 1.00: T from current = 0.99998
BARDEEN DOUBLE SUM OVER ISOLATED-CHAIN STATES
  a = 0.49: T_B = 0.9598;  a = 0.51: T_B = 1.0397
  a = 0.60: T_B = 1.4391
  end-site density of states = 0.3182 / t
CROSSING SERIES AT a = 0.60
  up to  1 crossings: T = 1.4371
  up to  3 crossings: T = 0.5893
  up to  5 crossings: T = 0.8514
  up to  7 crossings: T = 0.7516
  up to 61 crossings: T = 0.7774
  fitted a^4 coefficient = -7.995, a^6 = 11.99
EXAMPLE: GOLD TIP AND ADATOM, ROUGH PARAMETERS, a = exp(-kappa*d)
  t = 1.00 eV, t' = 0.60 eV, phi = 5.00 eV
  conductance quantum 2e^2/h = 77.481 uS
  conductance: exact 60.32 uS, Bardeen 111.57 uS
  current at 10 mV: exact 0.6032 uA, Bardeen 1.1157 uA
  kappa = 11.456 1/nm
  gap opening from a = 1: 0.0446 nm
  gap opening at Bardeen threshold a = 0.5: 0.0605 nm
  apparent barrier at a = 0.10: 4.804 eV
  apparent barrier at a = 0.50: 1.800 eV
  apparent barrier at a = 0.60: 1.107 eV
NEGLECTED EFFECTS AT a = 0.60
  reference T = 0.77855
  300 K (kT = 0.02585 eV): T = 0.77845
  0.1 V bias with shifted bands: mean T = 0.77802
  end-atom levels shifted 0.5 eV: T = 0.6451
  5% bond alternation, 4 bonds per side, strong one next to junction: T = 0.4792
  junction bond order per spin = 0.22407
  its change, 200 to 400 sites per side = 6.3e-04
  exchange on the junction bond alone, 0.5 eV: a = 0.7120, T = 0.8930
  gap closed by 0.02 nm, all other bonds fixed: a = 0.7545, T = 0.9247
  gap opening if barrier is 3 eV: 0.0576 nm
ALL CHECKS PASSED
```
